# Notebook: evanescent transport through an undoped graphene strip

## Entry 1. The decision

A calculation of the conductance and current noise of a short, wide graphene strip, gated so that its Fermi level sits at the Dirac point, has to settle one thing first. Either the contacts and edges are modelled in detail and the scattering problem is solved mode by mode, or the answer is written down as $G = (4e^2/\pi h)\,W/L$ with Fano factor $F = 1/3$. A calculation that keeps only propagating waves would return almost nothing, since no wave propagates at an angle in the strip at this energy. The short answer rests on the evanescent waves and is a limit, not an identity. It is controlled by three numbers: the aspect ratio $W/L$, the lead doping $kL$, and the electron energy in units of $\hbar v/L$. The decision needs the size of the correction that belongs to each.

The model is as follows. The strip occupies $0<x<L$, $0<y<W$. Electrons near one valley and with one spin obey

$$H = -i\hbar v\,(\sigma_x\partial_x + \sigma_y\partial_y) + V(x), \tag{1}$$

where the two spinor components are the amplitudes on the two sublattices and $v$ is the Fermi velocity. The potential is $V=0$ in the strip and constant in the leads $x<0$ and $x>L$, which are the same material of the same width, strongly doped. The steps in $V$ are abrupt and do not mix the valleys. There is no disorder and no interaction. Spin and valley give four identical copies. Entry 10 returns to the lattice and checks both (1) and the valley factor.

The program printed after this text, with its output, supplies every test and number quoted.

## Entry 2. One plane wave across the strip

Set the edges aside and take $\psi = e^{iqy}\chi(x)$ with $\chi = (a,b)^T$ at energy $E$. Define the local kinetic wave number $\varepsilon = (E-V)/\hbar v$. The matrix $\sigma_x\partial_x+\sigma_y\partial_y$ has the upper right element $\partial_x - i\partial_y$ and the lower left element $\partial_x + i\partial_y$. With $\partial_y\to iq$ these become $\partial_x+q$ and $\partial_x-q$. The two rows of $H\psi = E\psi$ read $-i(b'+qb) = \varepsilon a$ and $-i(a'-qa) = \varepsilon b$. Multiplying each by $i$ and solving for the derivatives,

$$\chi' = A\chi,\qquad A = \begin{pmatrix} q & i\varepsilon\\ i\varepsilon & -q\end{pmatrix} = q\sigma_z + i\varepsilon\sigma_x. \tag{2}$$

Two facts follow at once. Since $A$ is bounded at a step of $V$, the derivative $\chi'$ is bounded, so $\chi$ is continuous; that is the whole matching condition. And the quantity

$$j = \chi^\dagger\sigma_x\chi = 2\,\mathrm{Re}(a^*b) \tag{3}$$

does not depend on $x$. Indeed $j' = \chi^\dagger(A^\dagger\sigma_x+\sigma_xA)\chi$, and with $A^\dagger = q\sigma_z - i\varepsilon\sigma_x$ the bracket is $q(\sigma_z\sigma_x+\sigma_x\sigma_z) + (-i\varepsilon+i\varepsilon) = 0$. It is the probability current along $x$ divided by $v$: the time-dependent form of (1) gives $\partial_t(\psi^\dagger\psi) = -v\,\partial_x(\psi^\dagger\sigma_x\psi) - v\,\partial_y(\psi^\dagger\sigma_y\psi)$.

Because $\sigma_z$ and $\sigma_x$ anticommute, $A^2 = q^2-\varepsilon^2$. Solutions oscillate in $x$ when $|\varepsilon|>|q|$ and grow or decay when $|\varepsilon|<|q|$.

In the strip at the Dirac point $\varepsilon=0$, the two sublattices decouple, and

$$a(x) = a(0)\,e^{qx},\qquad b(x) = b(0)\,e^{-qx}. \tag{4}$$

Each exponential alone carries no current, since (3) needs both components. Together they carry $j = 2\,\mathrm{Re}[a(0)^*b(0)]$, in which the growth of $a$ cancels the decay of $b$. This is how current crosses a region with no propagating states.

The simplest limit is $q=0$. Then $A = i\varepsilon\sigma_x$ commutes with $\sigma_x$ at every $x$, and the eigenspinors $(1,1)$ and $(1,-1)$ of $\sigma_x$ evolve independently with phases $e^{\pm i\int\varepsilon\,dx}$. The first has $j=+2$, the second $j=-2$. No potential $V(x)$ can turn one into the other, so $T=1$ at normal incidence. This is Klein tunnelling, and every later formula must reduce to it.

## Entry 3. One evanescent wave between infinitely doped leads

Now take $q\neq0$ and leads so strongly doped that $|\varepsilon|=k\gg|q|$ there. In the leads $A\approx i\varepsilon\sigma_x$, so the right mover is $(1,1)$ and the left mover is $(1,-1)$, whatever the sign of $\varepsilon$. With unit incoming amplitude at $x=0$ and amplitude $t$ at $x=L$,

$$\chi(0) = \begin{pmatrix}1+r\\1-r\end{pmatrix},\qquad \chi(L) = t\begin{pmatrix}1\\1\end{pmatrix}.$$

Write $u=qL$. Equation (4) gives $(1+r)e^{u} = t$ and $(1-r)e^{-u}=t$, that is $1+r = te^{-u}$ and $1-r = te^{u}$. Adding them gives $2 = t(e^u+e^{-u})$, and subtracting gives $2r = -t(e^u-e^{-u})$. Hence

$$t = \frac{1}{\cosh u},\qquad r = -\tanh u,\qquad T = \frac{1}{\cosh^2 qL}. \tag{5}$$

Incoming and outgoing spinors carry equal current per unit squared amplitude, so $T=|t|^2$ with no velocity factor. The limits are in order: $T+R = \mathrm{sech}^2u+\tanh^2u = 1$; $T=1$ at $q=0$; and $T\approx4e^{-2|q|L}$ for $|q|L\gg1$, the tunnelling law for an amplitude that decays as $e^{-|q|x}$. No property of the leads and no velocity $v$ appears in (5).

## Entry 4. Finite doping, exactly

Let the leads have $\varepsilon=+k$ (electron doping, $V=-\hbar vk$ at $E=0$), and let $|q|<k$, with $\sin\theta = q/k$ and $\cos\theta>0$. The eigenvalues of $A$ are $\lambda=\pm ik\cos\theta$, from $A^2=q^2-k^2$. For an eigenvector $(1,\beta)$ the first row of (2) gives $q+i\varepsilon\beta=\lambda$, so $\beta = (\lambda-q)/i\varepsilon$. For $\lambda=+ik\cos\theta$ this is $\cos\theta+i\sin\theta = e^{i\theta}$. For $\lambda=-ik\cos\theta$ it is $-\cos\theta+i\sin\theta=-e^{-i\theta}$. By (3) the currents are $+2\cos\theta$ and $-2\cos\theta$, so $(1,e^{i\theta})$ moves right and $(1,-e^{-i\theta})$ moves left. The matching equations become

$$(1+r)\,e^{u} = t,\qquad (e^{i\theta}-re^{-i\theta})\,e^{-u} = t\,e^{i\theta}.$$

Insert $r = te^{-u}-1$ from the first into the second and multiply by $e^u$: $e^{i\theta}+e^{-i\theta} - te^{-u-i\theta} = te^{u+i\theta}$. Therefore

$$t = \frac{\cos\theta}{\cosh(u+i\theta)}. \tag{6}$$

For the reflection, $r = [2\cos\theta\,e^{-u} - e^{u+i\theta}-e^{-u-i\theta}]/[2\cosh(u+i\theta)]$. The numerator simplifies to $e^{-u+i\theta}-e^{u+i\theta}$, so $r=-e^{i\theta}\sinh u/\cosh(u+i\theta)$. With $\cosh(u+i\theta)=\cosh u\cos\theta+i\sinh u\sin\theta$, the squared modulus is $\cosh^2u\cos^2\theta+\sinh^2u\sin^2\theta$. Replacing $\cosh^2u$ by $1+\sinh^2u$ turns this into $\cos^2\theta+\sinh^2u$, which also equals $\cosh^2u-\sin^2\theta$. So

$$T = \frac{\cos^2\theta}{\cosh^2qL-\sin^2\theta} = \frac{1}{1+\sinh^2(qL)/\cos^2\theta},\qquad \sin\theta=\frac qk, \tag{7}$$

and $R=\sinh^2u/(\cos^2\theta+\sinh^2u) = 1-T$.

Three limits check (7). At $\theta\to0$ it returns (5). At $L\to0$ it gives $T=1$ for any angle, as it must when the strip is absent. At grazing incidence, $\cos\theta\to0$, it gives $T\to0$. The second form shows that finite doping always lowers $T$ below $\mathrm{sech}^2u$. The modes that transmit have $|u|$ of order one, hence $\sin\theta$ of order $1/kL$. The condition for (5) is therefore $kL\gg1$.

For hole-doped leads, $\varepsilon=-k$, the formula $\beta=(\lambda-q)/i\varepsilon$ changes sign. It gives $-e^{i\theta}$, a left mover, and $e^{-i\theta}$, a right mover. This is the electron case with $\theta\to-\theta$, and (7) is unchanged. For an electron lead on the left and a hole lead of the same $k$ on the right, the outgoing spinor is $(1,e^{-i\theta})$, the second matching equation ends in $te^{-i\theta}$, and the same elimination gives $2\cos\theta = te^{-i\theta}(e^u+e^{-u})$, so $T=\cos^2\theta/\cosh^2u$. It has the same limit (5).

Waves with $|q|>k$ decay in the leads as well. They are not channels, and since $q$ is conserved no incoming wave excites them.

The program integrates (2) numerically across the strip, finds the lead spinors by numerical diagonalization, sorts them by their current, and asserts agreement with (7) and with the electron–hole formula to $10^{-8}$, for four values of $qL$ of both signs and $kL=3$, $10$, $10^3$. At $qL=1$ it prints $T=0.391583$ for $kL=3$ and $0.417528$ for $kL=10$, rising towards $\mathrm{sech}^21=0.419974$.

The abrupt step can be relaxed. Suppose $V$ falls from the lead value to zero over a distance $\ell\ll L$. In that layer $A=i\varepsilon(x)\sigma_x+q\sigma_z$. The first term alone gives the transfer matrix $\exp(i\sigma_x\int\varepsilon\,dx)$, which is unitary and only attaches phases to $(1,1)$ and $(1,-1)$. Factoring it out leaves a generator of norm $|q|$ acting over a length $\ell$, a change of relative order $|q|\ell\sim\ell/L$. So for $kL\gg1$ the result (5) survives a smooth step up to corrections of order $\ell/L$. The program does not test this estimate.

## Entry 5. Edges and the allowed values of $q$

The simplest closure is periodic, $\psi(y+W)=\psi(y)$, as for a cylinder. It gives $q_n=2\pi n/W$ with $n$ any integer.

A confined strip needs a boundary condition that stops the current along $y$. One that keeps the valleys separate comes from a mass term $\hbar vm\,\sigma_z$ outside the strip, that is, opposite energies on the two sublattices, with $m\to+\infty$. For $\psi=e^{ik_xx}(\psi_1,\psi_2)$ the rows of the Dirac equation are $m\psi_1+(k_x-\partial_y)\psi_2=\varepsilon\psi_1$ and $(k_x+\partial_y)\psi_1-m\psi_2=\varepsilon\psi_2$. When $m$ dominates $k_x$ and $\varepsilon$ they reduce to $\partial_y\psi_1=m\psi_2$ and $\partial_y\psi_2=m\psi_1$, with solutions $e^{my}(1,1)$ and $e^{-my}(1,-1)$. The first decays into $y<0$, the second into $y>W$. Continuity of $\psi$ then imposes

$$\psi_1=\psi_2\ \text{ at } y=0,\qquad \psi_1=-\psi_2\ \text{ at } y=W. \tag{8}$$

The transverse current $\psi^\dagger\sigma_y\psi=2\,\mathrm{Im}(\psi_1^*\psi_2)$ vanishes at both edges.

To find the modes, unfold the strip. Define $\Psi(x,y)=\psi(x,y)$ for $0<y<W$ and $\Psi(x,y)=\sigma_x\psi(x,-y)$ for $-W<y<0$. The reflected half obeys the same equation (1), because $\sigma_x\sigma_y\sigma_x=-\sigma_y$ compensates $\partial_y\to-\partial_y$, while $\sigma_x\partial_x$ and $V(x)$ are untouched. The first condition in (8) says $\sigma_x\psi=\psi$ at $y=0$, so $\Psi$ is continuous there. The second says $\sigma_x\psi=-\psi$ at $y=W$, so $\Psi(-W)=-\Psi(W)$. Thus $\Psi$ is antiperiodic on a ring of length $2W$ and has a Fourier series $\sum_q\chi_q(x)e^{iqy}$ with $e^{2iqW}=-1$, that is $q=(n+\tfrac12)\pi/W$ with $n$ any integer. Each $\chi_q$ obeys (2) separately. By construction $\Psi(-y)=\sigma_x\Psi(y)$, which in Fourier components reads $\chi_{-q}=\sigma_x\chi_q$. The components with negative $q$ are therefore not independent, and the modes are

$$\psi_n=\chi_n(x)\,e^{iq_ny}+\sigma_x\chi_n(x)\,e^{-iq_ny},\qquad q_n=\left(n+\tfrac12\right)\frac{\pi}{W},\quad n=0,1,2,\dots \tag{9}$$

The Fourier series is complete and unique, so continuity of $\psi$ at $x=0$ and $x=L$ means continuity of each $\chi_n$: the modes do not mix. The total current also separates. The integrand $\Psi_m^\dagger\sigma_x\Psi_n$ is even in $y$, since $\sigma_x^3=\sigma_x$, so its integral over $(0,W)$ is half that over $(-W,W)$. On the longer interval the exponentials are orthogonal, because $q_n-q_m$ and $q_n+q_m$ are integer multiples of $\pi/W$ and the latter is never zero. The two surviving terms are equal, and $\int_0^W\psi_m^\dagger\sigma_x\psi_n\,dy=2W\delta_{mn}\,\chi_n^\dagger\sigma_x\chi_n$. Each mode is a channel with transmission (7) at $q=q_n$.

In the second valley, in the same sublattice basis, the term in $\sigma_x$ has the opposite sign while the staggered mass keeps its sign. Conjugation with $\sigma_y$ reverses $\sigma_x$ and $\sigma_z$, which restores (1) with $m\to-m$. The two signs in (8) are then exchanged. Unfolding with $-\sigma_x$ in place of $\sigma_x$ gives continuity at $y=0$ and antiperiodicity again, hence the same $q_n$.

The two closures agree on the density of modes. Mass edges have spacing $\pi/W$ on $q>0$ only. Periodic edges have spacing $2\pi/W$ on both signs of $q$. Either way there are $W/\pi$ modes per unit of $|q|$.

As a test, the program keeps the mass finite, $mW=10^5$, shoots across the strip at $k_xW=2$, and scans the energy for bound states. It asserts that exactly five roots lie in the scanned range and that $\sqrt{\varepsilon^2-k_x^2}\,W/\pi$ equals $n+\tfrac12$ to a relative $10^{-4}$, which allows for penetration of the wall over a length $1/m$. The printed values run from $0.5000$ to $4.5000$. The solution that decays into the wall at $y<0$ is unique up to a factor, so each root is a single state. The roots therefore confirm that $n$ starts at zero and that negative $n$, which would repeat the same energies, adds nothing.

Zigzag and armchair edges obey other boundary conditions and are not treated in this notebook.

The transmission of each transverse mode is now known, for infinitely and for finitely doped leads, together with the allowed $q_n$ for periodic and mass edges. It remains to turn these transmissions into conductance and noise, and to find the size of the corrections to the limiting values.
